# Total gate capacitance after oxygen scavenging: the inversion layer's share

## Problem

The gate insulator of a silicon n-channel transistor consists of HfO₂ on a thin SiO₂ interlayer. A metal layer in the gate draws oxygen out of the interlayer, a process called oxygen scavenging, and the equivalent oxide thickness (EOT) falls from 0.89 nm to 0.39 nm. In strong inversion the electron layer in the silicon contributes a further 0.40 nm of SiO₂-equivalent thickness. Take this contribution to be the same before and after.

(a) Show how the insulator and the inversion layer combine in the gate-to-channel capacitance.

(b) By what factor does the insulator capacitance rise, and by what factor does the total capacitance rise?

(c) What part of the insulator's fractional gain survives in the total, and how sensitive is the answer to the value 0.40 nm?

**Conventions.** Capacitances are differential, $C=dQ/dV_G$, and are given per unit area. $Q$ is the magnitude of the electron charge per area in the channel. The EOT describes the insulator alone. If a quoted thickness was extracted from the total capacitance in inversion, it already contains the electron layer, and 0.40 nm must not be added again.

## Hints

**Hint 1.** Follow the energy from the Fermi level of the channel to that of the gate. Which parts of the gate voltage change when a little charge is added?

**Hint 2.** Write each part of the voltage change as $dQ$ times a thickness divided by the permittivity of SiO₂.

**Hint 3.** For part (c), subtract 1 from each ratio before comparing them. For the sensitivity, differentiate the total ratio with respect to the inversion-layer thickness.

## Full solution

### (a) Two voltage drops, one charge

Let $E_F$ be the Fermi level in the channel and $E_c(0)$ the conduction-band edge at the silicon surface. Define

$$\phi_s=\frac{E_F-E_c(0)}{e}.$$

The applied voltage is the difference between the Fermi levels of channel and gate, divided by $e$. Going from one to the other, we meet $\phi_s$, the drop $V_{\rm ins}$ across the insulator, and a constant $V_0$ set by the materials and by any fixed charge in the insulator:

$$V_G=V_{\rm ins}+\phi_s+V_0 .$$

The field in the insulator ends on the channel charge $Q$ and on the depletion charge $Q_{\rm dep}$ of the ionized acceptors, so

$$V_{\rm ins}=\frac{Q+Q_{\rm dep}}{C_{\rm ins}} .$$

In strong inversion the depletion charge changes little, and here it is held fixed. Adding $dQ$ then gives

$$dV_G=\frac{dQ}{C_{\rm ins}}+d\phi_s .$$

Dividing by $dQ$,

$$\frac{1}{C_{\rm tot}}=\frac{dV_G}{dQ}=\frac{1}{C_{\rm ins}}+\frac{d\phi_s}{dQ}.$$

This is the rule for capacitors in series: the same added charge is responsible for both voltage changes. We express both terms as thicknesses of SiO₂, whose permittivity is $\varepsilon_{\rm ox}$:

$$\mathrm{EOT}=\frac{\varepsilon_{\rm ox}}{C_{\rm ins}},\qquad
t=\varepsilon_{\rm ox}\frac{d\phi_s}{dQ}.$$

Multiplying the series rule by $\varepsilon_{\rm ox}$ and inverting gives

$$C_{\rm tot}=\frac{\varepsilon_{\rm ox}}{\mathrm{EOT}+t}.$$

The thicknesses add.

**Why the same $t$ may be used twice.** The silicon is affected by the gate through the field at its surface, which is $(Q+Q_{\rm dep})/\varepsilon_{\rm Si}$. If the electrons do not penetrate into the insulator, $\phi_s$ is therefore a function of $Q$ and $Q_{\rm dep}$ alone, whatever the insulator thickness. Its derivative, and hence $t$, is the same before and after scavenging if the two states are compared at equal channel charge. At equal gate voltage this is no longer so; Variation 1 treats that case.

**What 0.40 nm means in silicon.** Suppose that the Fermi level keeps its distance from the band edge at a depth beyond the added electrons. Then $d\phi_s$ is the electrostatic drop across the added charge. Let $\rho(z)$ be the magnitude of the added charge density at depth $z$. By Gauss's law, the added field at $z$ is set by the charge lying deeper than $z$:

$$d\phi_s=\frac{1}{\varepsilon_{\rm Si}}\int_0^\infty dz\int_z^\infty \rho(z')\,dz'.$$

For a given $z'$, the variable $z$ runs from 0 to $z'$. Exchanging the order of integration thus produces a factor $z'$:

$$d\phi_s=\frac{1}{\varepsilon_{\rm Si}}\int_0^\infty z'\rho(z')\,dz'
=\frac{\bar z\,dQ}{\varepsilon_{\rm Si}},$$

where $\bar z$ is the centroid of the added charge. Comparison with the definition of $t$ gives $t=\bar z\,\varepsilon_{\rm ox}/\varepsilon_{\rm Si}$. With relative permittivities 3.9 and 11.7,

$$\bar z=0.40\ \text{nm}\times\frac{11.7}{3.9}=1.20\ \text{nm}.$$

In this electrostatic picture the centroid matters and the shape of the charge cloud does not. More generally, $\phi_s$ rises because the quantum levels shift and because the bands fill. The mean depth of all the electrons therefore need not be 1.20 nm.

The distinction between the two lengths matters. If 0.40 nm were a depth in silicon, its SiO₂ equivalent would be only 0.13 nm, and the capacitance ratio would be different.

### (b) The two ratios

Call the EOT $a=0.89$ nm before and $b=0.39$ nm after. For the insulator alone,

$$R_{\rm ins}=\frac{\varepsilon_{\rm ox}/b}{\varepsilon_{\rm ox}/a}=\frac ab
=\frac{0.89}{0.39}=2.28 .$$

For the total capacitance, the same cancellation of $\varepsilon_{\rm ox}$ gives

$$R=\frac{a+t}{b+t}=\frac{0.89+0.40}{0.39+0.40}
=\frac{1.29}{0.79}=1.63 .$$

Scavenging removes 0.50 nm in both cases, but in the second case it removes it from a larger total.

A concrete stack shows the capacitances themselves. Take 2.0 nm of HfO₂ with relative permittivity 20, on 0.5 nm of SiO₂ that scavenging removes completely. The HfO₂ contributes $2.0\times3.9/20=0.39$ nm to the EOT, so the two values are $0.39+0.50=0.89$ nm and 0.39 nm, as required. The insulator capacitances are 3.88 and 8.85 µF/cm². Since $C_{\rm tot}=C_{\rm ins}\,\mathrm{EOT}/(\mathrm{EOT}+t)$,

$$C_{\rm before}=3.88\times\frac{0.89}{1.29}=2.68\ \mu\text{F/cm}^2,$$

$$C_{\rm after}=8.85\times\frac{0.39}{0.79}=4.37\ \mu\text{F/cm}^2 .$$

These totals can also be found without the series rule, by solving Poisson's equation numerically through the HfO₂, the SiO₂ and the silicon. This was done for two added-charge profiles with centroid 1.20 nm: a smooth one proportional to $z^2e^{-3z/\bar z}$, and a uniform one from the surface to 2.40 nm. The smooth profile reproduced the series rule to within one part in $10^4$, and the uniform profile agreed with the smooth one to the same accuracy, for both stacks.

### (c) What survives, and how firmly it is known

Subtract 1 from each ratio to obtain the fractional gains:

$$R_{\rm ins}-1=\frac{a-b}{b},\qquad
R-1=\frac{(a+t)-(b+t)}{b+t}=\frac{a-b}{b+t}.$$

Dividing the second by the first removes $a-b$:

$$\frac{R-1}{R_{\rm ins}-1}=\frac{b}{b+t}=\frac{0.39}{0.79}=0.494 .$$

About half of the fractional gain survives. The surviving part is the share of the insulator in the final total thickness, and it does not depend on the starting EOT.

Two limits show the trend. If $t\ll b$, the inversion layer is negligible and $R\to a/b$. If $t\gg a$, then $R\to1$: the silicon dominates the series combination, and thinning the insulator hardly helps.

For the sensitivity, the quotient rule gives

$$\frac{dR}{dt}=\frac{(b+t)-(a+t)}{(b+t)^2}=-\frac{a-b}{(b+t)^2}
=-\frac{0.50}{0.79^2}=-0.80\ \text{per nm}.$$

A change of 0.1 nm in $t$ thus moves the ratio by about 0.08. Direct substitution gives 1.72 for $t=0.30$ nm and 1.56 for $t=0.50$ nm. The second decimal in 1.63 therefore belongs to the stated value 0.40 nm. If $t$ is known only to the nearest 0.1 nm, it can lie anywhere from 0.35 to 0.45 nm, and the ratio anywhere from 1.68 down to 1.60.

### The model beside a real stack

A 2 nm HfO₂ layer with relative permittivity near 20 is a rough typical choice for advanced silicon transistors. Complete removal of the interlayer is an extreme case; production stacks usually keep a thin oxide, and an EOT of 0.39 nm is unusually small.

The value of $t$ can be estimated by solving the Schrödinger and Poisson equations together for a (100) silicon surface. With $1.0\times10^{13}$ electrons/cm² and a depletion density of $3.0\times10^{12}$ cm⁻², this gives $t=0.39$ nm at 300 K and 0.40 nm at 358 K. The corresponding ratios at equal density are 1.64 and 1.63, so temperature matters little here. The calculation includes the anisotropic masses and Fermi statistics. It leaves out penetration of the electrons into the insulator, exchange and correlation, and changes in the depletion charge. Penetration is not negligible. With the barriers and tunnelling masses given below, it lowers $t$ to roughly 0.34 nm for both stacks and raises the ratio at equal density to about 1.68. Letting the depletion charge respond, for a doping near $6\times10^{17}$ cm⁻³, changes $t$ by only about 0.002 nm.

The assumption of equal $t$ is broken when a device is operated at the same gate voltage before and after scavenging. In this model that moves the ratio from 1.64 to 1.78, as Variation 1 shows.

At the reference density, the field is 6.0 MV/cm in the original SiO₂ and 1.2 MV/cm in the HfO₂. These lie below rough short-term breakdown strengths of 10 MV/cm for SiO₂ and 4 MV/cm for HfO₂, but this comparison does not establish a long operating life.

Leakage is a more serious omission. Consider electrons in the lowest level, 0.25 eV above the band edge at the silicon surface. A WKB estimate with barriers of 3.1 eV for SiO₂ and 1.5 eV for HfO₂ above that band edge, tilted by the fields just given, and tunnelling masses of 0.5 and 0.17 electron masses, gives transmissions $e^{-13.7}$ before and $e^{-9.0}$ after. At equal density, tunnelling rises by a factor of about 100; at equal gate voltage, where the density and field are higher, the factor is several hundred. This is an order-of-magnitude estimate, because the barriers are uncertain and defects are ignored. In a measurement at 1 MHz, a leakage conductance of 27.5 S/cm² would equal $\omega C_{\rm after}$. Well before that point, the current can no longer be treated as purely capacitive.

## Variation 1: the same gate voltage

**Question.** Compare the stacks at equal gate voltage instead of equal channel charge. Does the ratio rise or fall? Assume that scavenging leaves $V_0$ and the depletion charge unchanged.

**Solution.** If the channel charge stayed the same, $\phi_s$ would be unchanged, but $V_{\rm ins}$ would fall because $C_{\rm ins}$ has risen. The sum would then be smaller than the applied voltage. Both terms grow with $Q$, so the charge must increase to restore the balance.

A denser layer has a smaller $t$. The level shift shows why. In a surface field $F$, an electron of mass $m$ confined to a width $\ell$ has kinetic energy of order $\hbar^2/(m\ell^2)$ and potential energy of order $eF\ell$. Equating them gives $\ell\propto F^{-1/3}$, and hence a level energy proportional to $F^{2/3}$. Since $F$ is proportional to $Q+Q_{\rm dep}$, the derivative of this energy with respect to $Q$ falls as $(Q+Q_{\rm dep})^{-1/3}$. This estimate covers the level shift only. In the full calculation below, the shift of the lowest level gives about 0.037 nm of the fall in $t$, and band filling the remaining 0.022 nm.

Starting from $1.0\times10^{13}$ cm⁻², the full calculation gives a density of $1.87\times10^{13}$ cm⁻² after scavenging. The inversion-layer thickness falls from 0.390 to 0.331 nm, so

$$R_V=\frac{0.89+0.390}{0.39+0.331}=\frac{1.280}{0.721}=1.78 .$$

The ratio rises, but remains well below 2.28. These digits hold for electrons that do not enter the insulator; allowing penetration moves $R_V$ to roughly 1.87. The HfO₂ field is now 2.0 MV/cm.

The density rises 1.87-fold, which is more than the capacitance does. The two ratios need not agree: capacitance is the local slope of charge against voltage, and a thinner insulator also lowers the voltage $Q_{\rm dep}/C_{\rm ins}$ spent on the depletion charge. In a real stack, scavenging can also shift $V_0$. The density at a given gate voltage, and with it $R_V$, would then change again.

## Variation 2: doubling the total capacitance

**Question.** Starting again from 0.89 nm, what final EOT would double the total capacitance if $t$ stayed at 0.40 nm? What is the largest ratio that thinning the insulator could give in this model?

**Solution.** Set the ratio equal to 2 and solve for the final EOT, now called $b'$:

$$\frac{a+t}{b'+t}=2\quad\Rightarrow\quad b'=\frac{a+t}{2}-t=\frac{a-t}{2}
=\frac{0.49}{2}\ \text{nm}\approx0.25\ \text{nm}.$$

The insulator capacitance itself would have to rise by $0.89/0.245=3.6$ times.

Scavenging alone cannot reach this value in the stack above, because the HfO₂ already contributes 0.39 nm once the interlayer is gone. At the same permittivity, the HfO₂ would have to be thinned to $0.245\times20/3.9=1.3$ nm, which would increase tunnelling further.

The upper limit follows by letting the final EOT go to zero:

$$R\to\frac{a+t}{t}=\frac{1.29}{0.40}=3.2 .$$

The insulator ratio $a/b'$ grows without bound in this limit, while the total ratio stays finite because the inversion layer remains. The limit is a mathematical ceiling for fixed $t$. At zero thickness no insulator would be left to block the current.

## Numbers as computed

```
INPUTS
EOT before, after: 0.89, 0.39 nm
inversion-layer contribution: 0.40 nm
HfO2 thickness, SiO2 interlayer removed: 2.0, 0.5 nm
relative permittivity SiO2, HfO2, Si: 3.9, 20.0, 11.7
MAIN RESULT (Poisson solution)
total thickness before: 1.29 nm
total thickness after: 0.79 nm
insulator capacitance before: 3.88 uF/cm2
insulator capacitance after: 8.85 uF/cm2
total capacitance before: 2.68 uF/cm2
total capacitance after: 4.37 uF/cm2
insulator capacitance ratio: 2.282
total capacitance ratio: 1.633
retained part of fractional gain: 49.4 %
equivalent charge centroid in Si: 1.20 nm
slope of ratio with t_inv: -0.801 per nm
ratio for t_inv = 0.30 nm: 1.725
ratio for t_inv = 0.50 nm: 1.562
SCHROEDINGER-POISSON CHANNEL
reference inversion density: 1.00e+13 cm^-2
depletion density: 3.00e+12 cm^-2
t_inv at reference density, 300 K: 0.390 nm
t_inv at reference density, 358 K: 0.398 nm
ratio at equal density, 300 K: 1.641
ratio at equal density, 358 K: 1.634
density after, equal gate voltage: 1.87e+13 cm^-2
t_inv after, equal gate voltage: 0.331 nm
ratio at equal gate voltage: 1.776
FIELDS AND TUNNELLING
SiO2 field before: 6.0 MV/cm
HfO2 field, reference density: 1.2 MV/cm
HfO2 field after, equal voltage: 2.0 MV/cm
barriers SiO2, HfO2: 3.1, 1.5 eV
tunnel masses SiO2, HfO2: 0.5, 0.17 m_e
lowest level above surface band edge: 0.248 eV
WKB exponent before: 13.7
WKB exponent after: 9.0
tunnelling rise, equal density: 1.1e+02 times
conductance equal to omega C at 1 MHz: 27.5 S/cm2
```
